**Weyl's perimeter correction in a hard-wall contact**

For a throat of area A and perimeter P, the smoothed number of open transverse modes at Fermi wavenumber k is k²A/4π − kP/4π + O(1). With 2e²/h per mode, the conductance falls below the Sharvin value by the fraction P/(kA). The program asserts this law for a disc, using Bessel zeros, and for a rectangle, using explicit mode counts and the heat trace. It also asserts that the counts stay below the area term for four rectangles, and that explicit mode sums reproduce the depletion near a wall. Further assertions cover the Sharvin flux, finite-well levels, the smooth gain from penetrable walls, and transmission through a taper. For a 4.2 nm × 3.0 nm throat the output shows 82 hard-wall modes against an area term of 92.7. A finite wall rising 4.7 eV above the Fermi energy, at the same position, raises the count to 91, so most of the correction in this example depends on the walls being impenetrable.

## Check in Python

```python
# RESULT UNDER TEST
# A hard-wall contact of cross-section area A and perimeter P has, on average,
#     N = k^2 A/(4 pi) - k P/(4 pi) + O(1)
# open transverse modes at Fermi wavenumber k. With 2e^2/h per open mode its
# conductance is below the area-only Sharvin value by the fraction P/(k A).
# K: transverse wavenumber of a mode (Dirichlet eigenvalue K^2).
# a, b: sides of a rectangular throat. Lengths in nm, wavenumbers in 1/nm,
# unless a name ends in _si.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import j1, jn_zeros, expit
import mpmath as mp

pi = np.pi


def rectangle_modes(a, b, kmax):
    m = np.arange(1, int(kmax * a / pi) + 1)
    n = np.arange(1, int(kmax * b / pi) + 1)
    K = np.hypot(m[:, None] * pi / a, n[None, :] * pi / b).ravel()
    return np.sort(K[K <= kmax])


def transmission(f, h):
    """Numerov scattering for psi'' = -f psi; f has shape (points, modes)."""
    c = 2 * (1 - 5 * h**2 * f / 12) / (1 + h**2 * f / 12)
    phase = np.arccos(c[0] / 2)
    right = np.exp(1j * phase)
    here = np.ones(f.shape[1], dtype=complex)
    for i in range(len(f) - 2, 0, -1):
        left = c[i] * here - right
        right, here = here, left
    incoming = (right - here * np.exp(-1j * phase)) / (2j * np.sin(phase))
    return 1 / np.abs(incoming)**2


# ---------------- inputs of the example (rough silicide regime) -------------
density_cm3 = 3e22
a, b = 4.2, 3.0
taper = 4.0                  # sides widen as 1 + (z/taper)^2
work_function = 4.7          # eV
rho_cold, rho_room = 2.0, 15.0   # micro-ohm cm
T_cold, T_room = 4.0, 300.0
pockets = 3
A, P = a * b, 2 * (a + b)
k = (3 * pi**2 * density_cm3 * 1e-21)**(1 / 3)
k_si = k * 1e9
EF_J = (sc.hbar * k_si)**2 / (2 * sc.m_e)
EF = EF_J / sc.e
G0 = 2 * sc.e**2 / sc.h

# ---------------- Sharvin conductance from semiclassical flux ---------------
def flux(E):
    kE = np.sqrt(2 * sc.m_e * E) / sc.hbar
    radial = quad(lambda u: u**3, 0, 1)[0] * kE**4 * sc.hbar / sc.m_e
    angular = quad(lambda th: np.cos(th) * np.sin(th), 0, pi / 2)[0]
    return 2 * 2 * pi * radial * angular / (2 * pi)**3


dE = 1e-3 * EF_J
G_flux = sc.e**2 * A * 1e-18 * (flux(EF_J + dE) - flux(EF_J - dE)) / (2 * dE)
area_term = k**2 * A / (4 * pi)
perimeter_term = k * P / (4 * pi)
G_sharvin = G0 * area_term
assert abs(G_flux / G_sharvin - 1) < 1e-6

# ---------------- disc: general-shape law tested with Bessel zeros ----------
xmax = 60.0
zeros = []
for order in range(0, 61):
    z = jn_zeros(order, 20)
    zeros.extend(np.repeat(z[z <= xmax], 1 if order == 0 else 2))
zeros = np.sort(np.array(zeros))
disc_rest = []
for t in (0.01, 0.0225):
    trace = np.exp(-zeros**2 * t).sum()
    disc_rest.append(trace - pi / (4 * pi * t)
                     + 2 * pi / (8 * np.sqrt(pi * t)))
assert max(np.abs(disc_rest)) < 0.25
assert abs(disc_rest[0] - disc_rest[1]) < 0.01
x = np.linspace(20, xmax, 40001)
disc_N = np.searchsorted(zeros, x, side="right")
disc_deficit = np.mean(x**2 / 4 - disc_N)
disc_predicted = np.mean(x / 2)
# the O(1) term and residual staircase fluctuations are not in the prediction
assert abs(disc_deficit - disc_predicted) < 0.5

# ---------------- rectangle: heat trace, average count, strict bound --------
K_all = rectangle_modes(a, b, 60.0)
t = 0.05
trace = np.exp(-K_all**2 * t).sum()
assert abs(trace - (A / (4 * pi * t) - P / (8 * np.sqrt(pi * t)) + 0.25)) < 1e-9
q = np.linspace(5, 60, 50001)
N_q = np.searchsorted(K_all, q, side="right")
rect_rest = np.mean(N_q - q**2 * A / (4 * pi) + q * P / (4 * pi))
assert abs(rect_rest - 0.25) < 0.3   # finite averaging window
for sides in ((a, b), (3.0, 3.0), (9.0, 1.0), (5.3, 2.1)):
    Ks = rectangle_modes(*sides, 50.0)
    counts = np.searchsorted(Ks, Ks * (1 + 1e-12), side="right")
    assert np.all(counts < Ks**2 * sides[0] * sides[1] / (4 * pi))

# ---------------- depletion of the mode density near a wall -----------------
# Explicit mode sum: hard walls across a wide strip, periodic along the wall.
wide, along = 200.0, 300.0
qx = np.arange(1, int(k * wide / pi) + 1) * pi / wide
n_along = 1 + 2 * np.floor(along * np.sqrt(k**2 - qx**2) / (2 * pi))
depths = np.array([0.05, 0.10, 0.20, 0.40])
bulk = k**2 / (4 * pi)
summed = np.array([np.sum(2 / wide * np.sin(qx * d)**2 * n_along) / along
                   for d in depths]) / bulk
formula = 1 - j1(2 * k * depths) / (k * depths)
assert np.max(np.abs(summed - formula)) < 0.005
unit_integral = float(mp.quadosc(lambda u: mp.besselj(1, u) / u,
                                 [0, mp.inf], omega=1))
assert abs(unit_integral - 1) < 1e-6
strip_hard = unit_integral / k

# ---------------- example: exact count and conductance ----------------------
N_exact = int(np.searchsorted(K_all, k, side="right"))
N_weyl = area_term - perimeter_term
assert abs(N_exact - N_weyl) < 0.5 * perimeter_term

# ---------------- neglected effect: finite wall height ----------------------
kappa = np.sqrt(2 * sc.m_e * work_function * sc.e) / sc.hbar * 1e-9
k0 = np.hypot(k, kappa)
grid = np.linspace(0, k, 4001)
wall_phase = 2 * np.arcsin(grid / k0)


def soft_levels(width):
    phase = grid * width + wall_phase
    n = np.arange(1, int(phase[-1] / pi) + 1)
    return np.interp(n * pi, phase, grid)


def hard_levels(width):
    return np.arange(1, int(k * width / pi) + 1) * pi / width


def count(qa, qb):
    return int(np.sum(np.hypot(qa[:, None], qb[None, :]) <= k))


h = 0.005
pos = (np.arange(1200) + 0.5) * h - 1.5
well = np.where((pos > 0) & (pos < b), 0.0, k0**2)
E_fd = eigh_tridiagonal(2 / h**2 + well, -np.ones(1199) / h**2,
                        eigvals_only=True, select="v",
                        select_range=(0.0, k**2))
assert len(E_fd) == len(soft_levels(b))
assert np.max(np.abs(np.sqrt(E_fd) - soft_levels(b))) < 0.01
soft_integral = quad(lambda s: np.sqrt((k**2 - s**2) / (k0**2 - s**2)), 0, k)[0]
rng = np.random.default_rng(1)
gain, gain_formula = [], []
for wa, wb in rng.uniform(8, 12, size=(2000, 2)):
    gain.append(count(soft_levels(wa), soft_levels(wb))
                - count(hard_levels(wa), hard_levels(wb)))
    gain_formula.append(2 * (wa + wb) * soft_integral / pi**2)
# size-independent corner terms of order one are left out of the formula
assert abs(np.mean(gain) - np.mean(gain_formula)) < 0.8
soft_gain = P * soft_integral / pi**2
strip_soft = strip_hard - 4 * soft_integral / (pi * k**2)
N_soft = count(soft_levels(a), soft_levels(b))

# ---------------- neglected effect: tunnelling and reflection at the taper --
zz = np.arange(-2000, 2001) * 0.01
kt, Kt = 2.0, 2.05           # barrier Kt^2 / cosh^2(z), known transmission
T_num = transmission((kt**2 - Kt**2 / np.cosh(zz)**2)[:, None], 0.01)[0]
s2 = np.sinh(pi * kt)**2
c2 = np.cosh(pi / 2 * np.sqrt(4 * Kt**2 - 1))**2
assert abs(T_num - s2 / (s2 + c2)) < 1e-4
K_near = K_all[K_all < 1.35 * k]
zt = np.arange(-2400, 2401) * 0.01
f = k**2 - K_near[None, :]**2 / (1 + (zt[:, None] / taper)**2)**2
T_modes = transmission(f, 0.01)
assert T_modes[K_near < 0.95 * k].min() > 0.99
assert T_modes[K_near > 1.05 * k].max() < 0.01
N_taper = T_modes.sum()
assert abs(N_taper - N_exact) < 2

# ---------------- neglected effects: heat, scattering, several pockets ------
E_modes = (sc.hbar * K_all * 1e9)**2 / (2 * sc.m_e)
N_cold, N_room = [expit((EF_J - E_modes) / (sc.k * T)).sum()
                  for T in (T_cold, T_room)]
shape = quad(lambda s: 1 / (1 + s**2)**2, -np.inf, np.inf)[0]
assert abs(shape - pi / 2) < 1e-8
R_diff = [r * 1e-8 * shape * taper * 1e-9 / (A * 1e-18)
          for r in (rho_cold, rho_room)]
mfp = [3 * pi**2 * sc.hbar / (sc.e**2 * k_si**2 * r * 1e-8) * 1e9
       for r in (rho_cold, rho_room)]
k_pocket = k / pockets**(1 / 3)
area_pockets = pockets * k_pocket**2 * A / (4 * pi)
perim_pockets = pockets * k_pocket * P / (4 * pi)

# ---------------- printed numbers -------------------------------------------
print(f"carrier density = {density_cm3:.1e} cm^-3")
print(f"throat sides = {a:.1f} x {b:.1f} nm")
print(f"area A = {A:.2f} nm^2, perimeter P = {P:.2f} nm")
print(f"Fermi wavenumber k = {k:.4f} nm^-1")
print(f"Fermi energy = {EF:.3f} eV")
print(f"conductance per mode 2e^2/h = {G0*1e6:.3f} uS")
print(f"area term = {area_term:.3f} modes")
print(f"perimeter term = {perimeter_term:.3f} modes")
print(f"two-term count = {N_weyl:.3f} modes")
print(f"with rectangle constant 1/4 = {N_weyl+0.25:.3f} modes")
print(f"exact hard-wall count = {N_exact} modes")
print(f"fraction P/(kA) = {100*P/(k*A):.2f} %")
print(f"exact-count deficit = {100*(1-N_exact/area_term):.2f} %")
print(f"Sharvin G = {G_sharvin*1e3:.3f} mS, R = {1/G_sharvin:.2f} ohm")
print(f"two-term G = {G0*N_weyl*1e3:.3f} mS, R = {1/(G0*N_weyl):.2f} ohm")
print(f"exact-count G = {G0*N_exact*1e3:.3f} mS, R = {1/(G0*N_exact):.2f} ohm")
print("size series: scale, area term, two-term, exact, deficit %")
for scale in (1, 2, 4, 8):
    Ns = len(rectangle_modes(scale * a, scale * b, k))
    As, Ps = area_term * scale**2, perimeter_term * scale
    print(f"  {scale}  {As:.1f}  {As-Ps:.1f}  {Ns}  {100*(1-Ns/As):.2f}")
print(f"disc heat-trace rest, t/R^2=0.01: {disc_rest[0]:.4f}")
print(f"disc heat-trace rest, t/R^2=0.0225: {disc_rest[1]:.4f}")
print(f"disc mean deficit, kR 20 to 60: {disc_deficit:.3f} modes")
print(f"disc mean perimeter term: {disc_predicted:.3f} modes")
print(f"rectangle mean rest, k 5 to 60 nm^-1: {rect_rest:.3f} modes")
print("wall depth nm, density/bulk: mode sum, formula")
for d, s, g in zip(depths, summed, formula):
    print(f"  {d:.2f}  {s:.4f}  {g:.4f}")
print(f"lost strip, hard wall 1/k = {strip_hard:.4f} nm")
print(f"work function = {work_function:.1f} eV")
print(f"wall decay length at Fermi energy, normal incidence = {1/kappa:.4f} nm")
print(f"modes regained by soft wall (smooth) = {soft_gain:.2f}")
print(f"share of perimeter term undone = {100*soft_gain/perimeter_term:.1f} %")
print(f"net lost strip, soft wall = {strip_soft:.4f} nm")
print(f"exact soft-wall count = {N_soft} modes")
print(f"taper length = {taper:.1f} nm")
print(f"sum of taper transmissions = {N_taper:.3f} modes")
print(f"thermal count at {T_cold:.0f} K = {N_cold:.3f} modes")
print(f"thermal count at {T_room:.0f} K = {N_room:.3f} modes")
for name, r, l, R in zip(("cold", "room"), (rho_cold, rho_room), mfp, R_diff):
    print(f"{name}: resistivity = {r:.1f} uohm cm, mean free path = {l:.1f} nm")
    print(f"{name}: diffusive taper resistance = {R:.1f} ohm")
print(f"{pockets} pockets: area term = {area_pockets:.1f} modes")
print(f"{pockets} pockets: perimeter term = {perim_pockets:.1f} modes")
print("checks complete")
```

Running it gives:

```
carrier density = 3.0e+22 cm^-3
throat sides = 4.2 x 3.0 nm
area A = 12.60 nm^2, perimeter P = 14.40 nm
Fermi wavenumber k = 9.6127 nm^-1
Fermi energy = 3.521 eV
conductance per mode 2e^2/h = 77.481 uS
area term = 92.652 modes
perimeter term = 11.015 modes
two-term count = 81.637 modes
with rectangle constant 1/4 = 81.887 modes
exact hard-wall count = 82 modes
fraction P/(kA) = 11.89 %
exact-count deficit = 11.50 %
Sharvin G = 7.179 mS, R = 139.30 ohm
two-term G = 6.325 mS, R = 158.10 ohm
exact-count G = 6.353 mS, R = 157.40 ohm
size series: scale, area term, two-term, exact, deficit %
  1  92.7  81.6  82  11.50
  2  370.6  348.6  350  5.56
  4  1482.4  1438.4  1440  2.86
  8  5929.7  5841.6  5847  1.40
disc heat-trace rest, t/R^2=0.01: 0.1681
disc heat-trace rest, t/R^2=0.0225: 0.1689
disc mean deficit, kR 20 to 60: 19.834 modes
disc mean perimeter term: 20.000 modes
rectangle mean rest, k 5 to 60 nm^-1: 0.247 modes
wall depth nm, density/bulk: mode sum, formula
  0.05  0.1111  0.1111
  0.10  0.3961  0.3961
  0.20  1.0027  1.0028
  0.40  0.9534  0.9534
lost strip, hard wall 1/k = 0.1040 nm
work function = 4.7 eV
wall decay length at Fermi energy, normal incidence = 0.0900 nm
modes regained by soft wall (smooth) = 7.68
share of perimeter term undone = 69.7 %
net lost strip, soft wall = 0.0315 nm
exact soft-wall count = 91 modes
taper length = 4.0 nm
sum of taper transmissions = 81.831 modes
thermal count at 4 K = 82.000 modes
thermal count at 300 K = 81.899 modes
cold: resistivity = 2.0 uohm cm, mean free path = 65.8 nm
cold: diffusive taper resistance = 10.0 ohm
room: resistivity = 15.0 uohm cm, mean free path = 8.8 nm
room: diffusive taper resistance = 74.8 ohm
3 pockets: area term = 133.6 modes
3 pockets: perimeter term = 22.9 modes
checks complete
```
